# GaAs Well Width at the Gamma–X Crossing with AlAs Barriers

## Problem

A GaAs layer of width $L$ lies between thick AlAs layers. Measure electron energies from the conduction minimum of bulk GaAs, which is at the Gamma point. On this scale the Gamma edge of AlAs is at $V=1.05$ eV and its X edge is at $E_X=0.19$ eV. Confinement lifts the lowest Gamma electron of the GaAs layer to an energy $E_1(L)$. At which width does $E_1(L)=E_X$, and how does the answer for the 1.05 eV barrier differ from that for infinite walls?

The masses are part of the data. Take $m_w=0.067\,m_0$ for the Gamma electron in GaAs and $m_b=0.15\,m_0$ in AlAs, both rough typical values. The bands are flat, the wavevector in the plane of the layers is zero, and coupling between Gamma and X states is left out.

The two edges follow from rough low-temperature gaps: 1.52 eV for GaAs, and 3.10 eV (Gamma) and 2.24 eV (X) for AlAs. The valence edge of AlAs lies 0.53 eV below that of GaAs. The GaAs valence edge is at $-1.52$ eV, so the AlAs one is at $-2.05$ eV, and

$$V=-2.05+3.10=1.05\ \text{eV},\qquad E_X=-2.05+2.24=0.19\ \text{eV}.$$

The crossing matters because holes stay in the GaAs. If $E_1<E_X$, the lowest electron is in the same layer as the holes (type I alignment). If $E_1>E_X$, it is in the AlAs (type II).

## A tempting solution

The target energy is only 18% of the barrier height, so the electron seems to be deep in the well, and hard walls seem a fair approximation. The envelope must then vanish at both interfaces. The lowest state is half a sine wave, $kL=\pi$, with

$$k=\frac{\sqrt{2m_wE_X}}{\hbar}.$$

With $\hbar^2/2m_0=0.0381$ eV nm²,

$$k=\sqrt{\frac{0.067\times0.19}{0.0381}}=0.578\ \text{nm}^{-1},\qquad L_\infty=\frac{\pi}{k}=5.43\ \text{nm}.$$

This is the correct answer for infinite walls. The fault lies in using it for the 1.05 eV barrier.

## Where the argument fails

A small ratio $E_X/V$ does not by itself make the envelope small at the interface. What counts is how the slope of the wave inside compares with the slope that the barrier imposes, and this comparison involves the square root of an energy ratio and also the two masses. It has to be worked out from the wave equation.

Where the mass depends on position, the envelope $\psi(z)$ obeys

$$-\frac{\hbar^2}{2}\frac{d}{dz}\left[\frac{1}{m(z)}\frac{d\psi}{dz}\right]+U(z)\psi=E\psi ,$$

with $U=0$ in the well and $U=V$ in the barriers. This order of the derivatives and the mass keeps the operator Hermitian and is part of the model. Integrate the equation over a short interval across an interface. The terms $U\psi$ and $E\psi$ are finite, so their integrals vanish as the interval shrinks, and what remains says that $\psi'/m$ has no jump. A jump in $\psi$ itself would make $\psi'$ infinite there, so $\psi$ is continuous too.

The height that enters here is the Gamma edge, 1.05 eV. The X edge does not act as a barrier of 0.19 eV for this envelope: an electron that stays in the Gamma band meets the Gamma edge of AlAs. The X edge sets the energy to be reached, and nothing else in this model.

## The finite barrier

Put $z=0$ at the centre of the well. The potential is symmetric, and the lowest state has no node, so it is even:

$$\psi=\cos kz\quad(|z|<L/2),\qquad \psi=B\,e^{-\kappa(|z|-L/2)}\quad(|z|>L/2).$$

Inserting these forms into the wave equation gives

$$k=\frac{\sqrt{2m_wE}}{\hbar},\qquad \kappa=\frac{\sqrt{2m_b(V-E)}}{\hbar}.$$

At $z=L/2$ the continuity of $\psi$ and of $\psi'/m$ reads

$$\cos\frac{kL}{2}=B,\qquad -\frac{k}{m_w}\sin\frac{kL}{2}=-\frac{\kappa}{m_b}B .$$

Divide the second equation by the first and change both signs:

$$\tan\frac{kL}{2}=t,\qquad t=\frac{m_w\kappa}{m_bk}=\sqrt{\frac{m_w}{m_b}\,\frac{V-E}{E}} .$$

The last form follows because $\kappa/k=\sqrt{m_b(V-E)/(m_wE)}$. A cosine without a node in the well needs $kL/2<\pi/2$, which selects the principal value of the arctangent:

$$L(E)=\frac{2}{k}\arctan t .$$

If the width were given, the energy would have to be found from a transcendental equation. Here the energy is given and the width is the unknown, so the solution is explicit.

There is one crossing. As $E$ rises from 0 to $V$, both $1/k$ and $t$ fall, so $L(E)$ falls steadily, from infinity to zero. Each width therefore belongs to one ground-state energy, and $E_1(L)$ falls as the well widens. Wells wider than $L(E_X)$ are type I, and narrower ones are type II.

At $E=E_X$ the numbers are

$$\kappa=\sqrt{\frac{0.15\times0.86}{0.0381}}=1.840\ \text{nm}^{-1},\qquad t=\frac{0.067\times1.840}{0.15\times0.578}=1.422,$$

$$L=\frac{2\times0.958}{0.578}=3.31\ \text{nm}.$$

With a monolayer of 0.283 nm this is 11.7 monolayers, against 19.2 for hard walls. The hard-wall width is too large by 64% of the finite-barrier width. As a check that does not use the matching condition, the wave equation was discretized and the width varied until its lowest eigenvalue was 0.19 eV. This gave 3.314 nm for the finite barrier and 5.435 nm for hard walls.

The error changes the predicted alignment. In this model a 4.5 nm well lies on the type I side, while the hard-wall rule calls it type II. The same holds for all widths between 3.31 and 5.43 nm. At the correct width of 3.31 nm, the hard-wall formula would put the level at 0.511 eV instead of 0.19 eV.

## What the missing width means

For positive $t$, $\arctan t=\pi/2-\arctan(1/t)$. Hence

$$L=L_\infty-2\delta,\qquad \delta=\frac1k\arctan\frac{m_bk}{m_w\kappa}.$$

The length $\delta$ has a simple geometrical meaning. Continue the cosine from inside the well past the interface, as if the barrier were absent. It first vanishes at $z=\pi/2k=L_\infty/2$, which is a distance $\delta$ beyond the interface. At this energy the finite well acts as a hard-wall well of width $L+2\delta$. Here $\delta=1.06$ nm on each side, which is not small beside a well of 3.31 nm.

The hard-wall result is recovered when $t\gg1$. Then $\arctan(1/t)\approx1/t$ and

$$\delta\approx\frac{m_b}{m_w\kappa}=\frac{\hbar}{m_w}\sqrt{\frac{m_b}{2(V-E)}} .$$

The condition for hard walls is thus $t\gg1$, not merely $E\ll V$. In this example $(V-E)/E=4.5$. The square root reduces this to 2.1, and the mass ratio reduces it further to 1.42.

The last expression also shows what the barrier mass does. At fixed $E$, $V$ and $m_w$, a heavier barrier mass makes the true decay length $1/\kappa$ shorter, yet it makes $\delta$ longer. The reason is the condition on $\psi'/m$. A heavy mass outside means that a given outer slope corresponds to a gentler slope inside, and a gentler inner slope takes longer to reach zero. Since $t\propto m_b^{-1/2}$, the direction of the effect does not depend on the approximation $t\gg1$. In the example $1/\kappa$ is 0.54 nm, about half of $\delta$.

The two causes can be separated. Setting the barrier mass equal to $0.067\,m_0$ while keeping $V=1.05$ eV gives a width of 3.91 nm. In this order, the finite height removes 1.52 nm from the hard-wall width, and the mass step then removes another 0.60 nm.

In the opposite limit the level approaches the top of a very narrow well. Then $t\ll1$ and $\arctan t\approx t$, so that

$$L\approx\frac{2m_w\kappa}{m_bk^2}=\frac{\hbar^2\kappa}{m_bE}.$$

Solve for $\kappa=m_bEL/\hbar^2$ and insert it into $V-E=\hbar^2\kappa^2/2m_b$. With $E\approx V$ on the right,

$$V-E\approx\frac{m_bV^2L^2}{2\hbar^2}.$$

The level tends to $V$ as the well disappears, and to this order only the barrier mass matters, because nearly all of the envelope is in the barrier. The hard-wall energy instead grows without limit as $1/L^2$.

## A small probability that misleads

One might defend hard walls by saying that the electron is rarely in the barrier. The envelope gives the integrals

$$P_\text{in}=\int_{-L/2}^{L/2}\cos^2kz\,dz=\frac L2+\frac{\sin kL}{2k},\qquad P_\text{out}=2\cos^2\!\frac{kL}{2}\int_0^\infty e^{-2\kappa s}ds=\frac{\cos^2(kL/2)}{\kappa}.$$

From $\tan(kL/2)=t$ follow $\cos^2(kL/2)=1/(1+t^2)=0.331$ and $\sin kL=2t/(1+t^2)=0.941$. Therefore $P_\text{in}=1.657+0.814=2.471$ nm and $P_\text{out}=0.331/1.840=0.180$ nm. The fraction in the barriers is $0.180/2.651=6.8\%$.

This fraction is indeed small, but it is the wrong measure. The density at the interface is 33% of its value at the centre, whereas hard walls would make it zero. The kinetic energy in the well depends on how far the cosine must bend before it reaches the interface. That phase is 0.958 rad here and $\pi/2=1.571$ rad for hard walls.

## How sharply the width fixes the energy

To turn energy errors into width errors, differentiate $L=(2/k)\arctan t$. Since $k\propto E^{1/2}$,

$$\frac{d}{dE}\frac1k=-\frac{1}{2Ek}.$$

From $t^2=(m_w/m_b)(V/E-1)$,

$$2t\frac{dt}{dE}=-\frac{m_w}{m_b}\frac{V}{E^2}=-\frac{t^2V}{E(V-E)},\qquad \frac{dt}{dE}=-\frac{tV}{2E(V-E)} .$$

In the middle step $m_w/m_b$ was replaced by $t^2E/(V-E)$. The product rule now gives

$$\frac{dL}{dE}=-\frac{L}{2E}-\frac{tV}{k(1+t^2)E(V-E)} .$$

At the crossing the two terms are $-8.72$ and $-5.23$ nm/eV. Their sum is $-13.95$ nm/eV, so $dE_1/dL=-72$ meV/nm. A finite difference of the discretized levels gives the same slope to the digits shown.

One monolayer changes the level by about 20 meV. A layer with a whole number of monolayers therefore does not in general sit at the crossing. Eleven monolayers give 0.206 eV, above the X edge, and twelve give 0.185 eV, below it. The second margin is only 5 meV, and this must be compared with what the model has left out.

## The mass depends on energy

The level lies 0.19 eV above the band edge of GaAs and 0.86 eV below the Gamma edge of AlAs. Both distances are appreciable fractions of the gaps, so constant masses are in doubt. A two-band model shows the leading correction. Let $\varphi$ be the conduction and $\chi$ the valence amplitude, with band edges $E_c$ and $E_v$ and a coupling $A$ in each layer:

$$(E-E_c)\varphi=-\frac{d}{dz}(A\chi),\qquad (E-E_v)\chi=A\frac{d\varphi}{dz}.$$

Solve the second equation for $\chi$ and insert it into the first:

$$(E-E_c)\varphi=-\frac{d}{dz}\left[\frac{A^2}{E-E_v}\frac{d\varphi}{dz}\right].$$

This has the earlier form if $\hbar^2/2m(E)=A^2/(E-E_v)$. At the band edge, $\hbar^2/2m(E_c)=A^2/E_g$ with $E_g=E_c-E_v$. Dividing the two relations gives

$$m(E)=m(E_c)\left[1+\frac{E-E_c}{E_g}\right].$$

The matching condition keeps its form with $m(E)$ in place of $m$. Since the energy is prescribed, the masses can be inserted at once, without iteration:

$$m_w(E_X)=0.067\left(1+\frac{0.19}{1.52}\right)m_0=0.0754\,m_0,$$

$$m_b(E_X)=0.15\left(1-\frac{0.86}{3.10}\right)m_0=0.1084\,m_0 .$$

The heavier well mass alone shortens the crossing width to 3.21 nm. The lighter barrier mass reduces $\delta$, as found above, and when it is included as well the width becomes 3.45 nm. Correcting the well alone would thus give a shift of the wrong sign: the full change is $+0.14$ nm. This is enough to reverse the result for twelve monolayers, whose level rises from 0.185 to 0.194 eV, above the X edge. The two-band equations, discretized directly with no energy-dependent mass put in, have their lowest conduction level at 0.1900 eV for this width. This confirms the elimination. It does not show that two bands suffice for the real materials, since more remote bands are still missing.

## The model beside real GaAs/AlAs layers

The gaps, offset and masses used here are typical of this material pair at low temperature. Measured crossings for AlAs layers that are not too thin lie at roughly 3.5 nm, near the finite-barrier result and far from the hard-wall one. This nearness should not be read as an accuracy of a tenth of a nanometre, because several inputs and omissions move the answer by more than that. In the estimates below each is changed alone, starting from the constant-mass width of 3.31 nm.

**Band offset.** If the valence offset is larger by 0.03 eV, both AlAs conduction edges fall by 0.03 eV, and the crossing moves by $+0.45$ nm. If it is smaller by the same amount, the shift is $-0.35$ nm. This is the largest shift of the crossing among the single changes considered here. The Gamma mass of AlAs is also uncertain: a value of $0.124\,m_0$ in place of $0.15\,m_0$ moves the crossing by $+0.15$ nm.

**Finite AlAs thickness and strain.** In a 10 nm AlAs layer the X electron is itself confined. Its mass along the growth direction is about $1.1\,m_0$ for the valley whose long axis points that way ($X_z$), and about $0.20\,m_0$ for the two valleys lying in the plane ($X_{xy}$). Hard walls give upper estimates of 3.4 and 18.8 meV. AlAs grown on GaAs is also compressed in the plane by about $f=0.14\%$, and it expands along the growth direction by $f$ times $2C_{12}/C_{11}\approx0.85$, where $C_{11}$ and $C_{12}$ are elastic constants. With a shear deformation potential of about 6 eV, the valleys split by $6\times0.0014\times1.85$ eV $=15.5$ meV. Relative to their mean, $X_z$ rises by two thirds of this and the two $X_{xy}$ valleys fall by one third. With the hard-wall values the totals are 13.8 and 13.6 meV, and the crossing would move by $-0.18$ nm. But hard walls overestimate the confinement here too, most of all for the light $X_{xy}$ mass. If the X edge of GaAs is taken 0.27 eV above that of AlAs, with X masses of 1.3 and $0.23\,m_0$ in GaAs, the confinement energies fall to about 2.9 and 13.5 meV and the totals to about 13 and 8 meV. The $X_{xy}$ valleys are then lowest, and the crossing moves by only about $-0.11$ nm. The shift of the mean X energy with volume is left out.

**Temperature.** If the X edge rises by about 20 meV relative to the GaAs minimum on warming to 300 K, with $V$ held fixed, the crossing moves by $-0.26$ nm. In addition, $k_BT$ is then 26 meV, equivalent to 0.36 nm of width. Equal levels do not mean equal occupation, however, because the X valleys have a much larger density of states. Several X subbands also lie within a few $k_BT$ of the lowest one. For a low electron density and one 10 nm AlAs layer, with the finite-well X levels and strain shifts given above, about 4% of the electrons are in the Gamma state at the crossing. Equal shares require the Gamma level to lie about 80 meV below the lowest X level. With the X edge raised by 20 meV and the lowest X level 8 meV above that edge, this means a well of about 4.3 nm. These figures count one AlAs layer per well, as in a superlattice. For a single well with a 10 nm AlAs layer on each side they become about 2%, 100 meV and 4.7 nm. The order of the levels still changes at one width, but the share of electrons in each layer changes gradually with the width.

**Electric field.** A field of 0.02 MV/cm produces a drop of 13 meV between the centre of the well and the centre of a neighbouring 10 nm AlAs layer. For the layer on the low-energy side, dividing by the slope gives a shift of about $+0.19$ nm. The field also lowers the confined X level relative to the potential at the centre of its layer, by about 0.5 meV for $X_{xy}$ and 1.6 meV for $X_z$. This adds at most about 0.03 nm. The field changes the Gamma level itself by less than 0.01 meV, since a symmetric well has no first-order shift.

**Smaller effects.** At zero in-plane wavevector, ideal interfaces mix the Gamma state with $X_z$ but not with $X_{xy}$. A coupling of about 2 meV turns the crossing with $X_z$ into an avoided one with a least splitting of 4 meV, equivalent to 0.06 nm of width. The crossing with $X_{xy}$ is not avoided in this ideal case. Electrons at a density of $10^{11}$ cm⁻² fill the Gamma subband to 3.6 meV, equivalent to 0.05 nm. Optical measurements compare excitons rather than bare levels; the direct exciton is bound more strongly than the indirect one by roughly 5 meV, which narrows the apparent crossing width by a little less than 0.1 nm. Tunnelling through the Gamma barrier to a next well is negligible for 10 nm of AlAs, where the amplitude falls to about $10^{-8}$ of its value with the constant barrier mass and to about $2\times10^{-7}$ with the two-band correction; this would not hold for barriers of a few monolayers.

Real layers also do not have a single sharp width. An interface step of one monolayer moves the level by 20 meV, four times the margin found for the twelve-monolayer well. The model therefore cannot decide the alignment of a particular eleven- or twelve-monolayer sample.

The finite-barrier answer is 3.3 nm with constant masses and about 3.5 nm with the two-band correction, uncertain by roughly half a nanometre from the offset alone. The infinite-wall answer, 5.4 nm, lies well outside this range. Even if nonparabolicity, the larger offset and the field all act together to raise it, the width reaches only about 4.2 nm.

## Table of computed values

```
Gaps GaAs G, AlAs G, AlAs X: 1.52, 3.1, 2.24 eV
Valence offset: 0.53 eV
Gamma barrier V: 1.05 eV; X edge E_X: 0.19 eV
Masses well, barrier: 0.067, 0.15 m0
hbar^2/(2 m0): 0.038100 eV nm^2
k: 0.5780 1/nm; kappa: 1.8401 1/nm
Arctangent argument t: 1.4219; arctan t: 0.9579 rad
Hard-wall width: 5.435 nm = 19.2 monolayers
Finite-barrier width: 3.314 nm = 11.7 monolayers
Ratio hard/finite: 1.640
Finite barrier, equal masses: 3.915 nm
Reduction by finite height: 1.520 nm
Further reduction by mass step: 0.600 nm
Effective penetration per side delta: 1.060 nm
Decay length 1/kappa: 0.543 nm
Numerical widths finite, hard: 3.3143, 5.4350 nm
Mesh shift of finite width, 200 to 400: -1.5e-04 nm
dL/dE: -13.95 nm/eV; dE/dL: -71.7 meV/nm
Numerical dE/dL: -71.7 meV/nm
Monolayer: 0.2827 nm; step -20.3 meV
Barrier probability: 6.8 %
Level at 11 monolayers: 0.2056 eV
Level at 12 monolayers: 0.1846 eV
Hard-wall level at finite-barrier width: 0.511 eV
Masses at E_X well, barrier: 0.0754, 0.1084 m0
Width, nonparabolic well only: 3.214 nm
Width, nonparabolic both layers: 3.450 nm
Width change, nonparabolic both: +0.136 nm
Two-band level at that width: 0.19000 eV
Two-band mesh shift, 200 to 400: -6.8e-03 meV
AlAs layer: 10 nm; X masses 1.1, 0.20 m0
X confinement Xz, Xxy: 3.4, 18.8 meV
Strain inputs: mismatch 0.14 %, 2C12/C11 0.85, shear potential 6.0 eV
X strain splitting: 15.5 meV
Total X shifts Xz, Xxy: 13.8, 13.6 meV
Width change from lowest X shift: -0.18 nm
Width change, offset +0.03 eV: +0.45 nm
Width change, offset -0.03 eV: -0.35 nm
Assumed X-edge rise to 300 K: 20 meV
Width change at 300 K: -0.26 nm
kT at 300 K: 25.9 meV; as width 0.36 nm
Gamma-X mixing: 2 meV; as width 0.028 nm
Gamma amplitude factor across AlAs: 1.0e-08
Field: 0.02 MV/cm; centre-to-centre drop 13.3 meV
Gamma Stark shift in that field: -0.0060 meV
Fermi energy at 1e+11 cm^-2: 3.6 meV
```
